# Anderson dot under bias with an adiabatic lattice density functional: a numerical check

```python
"""Anderson dot with an adiabatic lattice density functional under a bias.

Result under test: a discontinuous step of the Kohn-Sham level v(n) at n = 1
can leave the biased dot without a steady state, provided v may take no value
inside the jump (if it may, n = 1 with v = W/2 is a steady state); for a step of
finite width the steady state stops attracting when the slope k = dv/dn exceeds
k_c = 1/chi(4V+W), and an undamped density oscillation survives.

Units: lead hopping V = 1, hbar = e = 1, time in hbar/V.
link: dot-lead hopping   U: dot repulsion    e0: bare dot level
W: shift of left lead    kT: temperature     n: dot density (both spins)
a: width of the step     chi: density response of the dot to its level
"""
from itertools import combinations
import numpy as np
from scipy import constants, sparse
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse.linalg import eigsh
from scipy.special import expit, j0, j1

link, U, e0, W, kT = 0.3, 2.0, -0.4, 0.8, 0.03
sites = 120                       # sites per lead; echoes return at t = 120
a_sharp, a_wide = 0.001, 0.02
pi = np.pi

# ---------------------------------------------------------------- functional
ratio_u = U / link
lieb_wu = 4 * quad(lambda x: j0(x) * j1(x) / x * expit(-ratio_u * x / 2),
                   0, 25, limit=200)[0]
beta = brentq(lambda b: 2 * b / pi * np.sin(pi / b) - lieb_wu, 1.0001, 2.0)


def ring_energy(length):
    """Energy per site of a half-filled Hubbard ring (odd number per spin)."""
    masks = [sum(1 << i for i in c)
             for c in combinations(range(length), length // 2)]
    index = {m: i for i, m in enumerate(masks)}
    dim = len(masks)
    hop = sparse.lil_matrix((dim, dim))
    for m in masks:
        for i in range(length):
            j = (i + 1) % length
            if (m >> i & 1) != (m >> j & 1):
                hop[index[m ^ (1 << i) ^ (1 << j)], index[m]] = -link
    hop = hop.tocsr()
    filled = np.array([[m >> i & 1 for i in range(length)] for m in masks])
    double = (filled @ filled.T).ravel().astype(float)
    one = sparse.identity(dim, format="csr")
    ham = sparse.kron(hop, one) + sparse.kron(one, hop) + sparse.diags(U * double)
    start = np.ones(dim * dim)
    return eigsh(ham.tocsr(), k=1, which="SA", v0=start)[0][0] / length


ring = (100 * ring_energy(10) - 36 * ring_energy(6)) / 64   # 1/L^2 removed
assert abs(ring / (-link * lieb_wu) - 1) < 0.02


def v_low(n):
    """Hartree-exchange-correlation level below half filling."""
    return 2 * link * (np.cos(pi * n / 2) - np.cos(pi * n / beta))


def energy_difference(n):
    interacting = -2 * link * beta / pi * np.sin(pi * n / beta)
    return interacting + 4 * link / pi * np.sin(pi * n / 2)


slope_fd = (energy_difference(0.6001) - energy_difference(0.5999)) / 0.0002
assert abs(slope_fd - v_low(0.6)) < 1e-6


def v_dot(n, a):
    s = expit((n - 1) / a)
    return e0 + (1 - s) * v_low(n) + s * (U - v_low(2 - n))


v_minus, v_plus = e0 + v_low(1.0), e0 + U - v_low(1.0)
jump = v_plus - v_minus

# ------------------------------------------- steady state and linear response
energy = np.linspace(-2, 2 + W, 12001)


def surface(x):
    root = np.sqrt(np.abs(x * x - 4))
    return np.where(np.abs(x) < 2, x - 1j * root, x - np.sign(x) * root) / 2


def green(e, v):
    return 1 / (e - v - link**2 * (surface(e) + surface(e - W)))


rate_in = -2 * link**2 * (surface(energy).imag * expit(-energy / kT)
                          + surface(energy - W).imag * expit(-(energy - W) / kT))


def steady_density(v):
    return trapezoid(rate_in * np.abs(green(energy, v))**2, energy) / pi


v_star = brentq(lambda v: steady_density(v) - 1, v_minus, v_plus)
assert abs(v_star - W / 2) < 1e-4
n_minus, n_plus = steady_density(v_minus), steady_density(v_plus)
assert n_minus > 1 > n_plus
# A discontinuous step: neither branch holds a self-consistent density.
gap_below = min(steady_density(e0 + v_low(n)) - n for n in np.linspace(0, 1, 51))
gap_above = min(n - steady_density(e0 + U - v_low(2 - n))
                for n in np.linspace(1, 2, 51))
assert gap_below > 0 and gap_above > 0

occupied = rate_in * np.abs(green(energy, W / 2))**2


def chi(w):
    kernel = green(energy + w, W / 2) + np.conj(green(energy - w, W / 2))
    return trapezoid(occupied * kernel, energy) / pi


edge = 4 + W
freqs = np.linspace(0, edge, 241)
absorption = np.array([-chi(w).imag for w in freqs])
assert absorption[1:-1].min() > 0
sum_rule = 2 / pi * trapezoid(freqs * absorption, freqs)
k_c = 1 / chi(edge).real
share = (v_star - v_minus) / jump
a_c = jump * share * (1 - share) / k_c


def fixed_point(a):
    n = brentq(lambda x: steady_density(v_dot(x, a)) - x, 0.5, 1.5, xtol=1e-13)
    h = 1e-3 * a
    return n, (v_dot(n + h, a) - v_dot(n - h, a)) / (2 * h)


n_fix_sharp, k_sharp = fixed_point(a_sharp)
n_fix_wide, k_wide = fixed_point(a_wide)
assert k_wide < k_c < k_sharp

# ------------------------------------------------------ finite-chain dynamics


def chain(v, bias):
    diagonal = np.concatenate([np.full(sites, bias), [v], np.zeros(sites)])
    bonds = -np.ones(2 * sites)
    bonds[sites - 1] = bonds[sites] = -link
    return eigh_tridiagonal(diagonal, bonds)


def initial_state(a):
    """Self-consistent unbiased thermal state: orbitals, weights, density."""
    def density(n):
        e, vec = chain(v_dot(n, a), 0.0)
        return 2 * np.sum(expit(-e / kT) * vec[sites]**2)
    n0 = brentq(lambda n: density(n) - n, 0.0, 1.0, xtol=1e-10)
    e, vec = chain(v_dot(n0, a), 0.0)
    weight = expit(-e / kT)
    keep = weight > 1e-8
    return vec[:, keep], weight[keep], n0


levels, basis = chain(W / 2, W)
dot = basis[sites].astype(complex)


def propagate(coef, weight, law, dt, duration):
    """Free evolution at level W/2 alternating with phase kicks on the dot."""
    coef = coef * np.exp(-0.5j * levels * dt)[:, None]
    phase = np.exp(-1j * levels * dt)[:, None]
    steps = int(round(duration / dt))
    n_t, v_t = np.empty(steps), np.empty(steps)
    for i in range(steps):
        row = dot @ coef
        n = 2 * float(weight @ (row.real**2 + row.imag**2))
        v = float(law(n))
        coef += np.outer(dot, (np.exp(-1j * (v - W / 2) * dt) - 1) * row)
        coef *= phase
        n_t[i], v_t[i] = n, v
    return (np.arange(steps) + 0.5) * dt, n_t, v_t


def swing(t, x, start, stop):
    part = x[(t >= start) & (t < stop)]
    return (part.max() - part.min()) / 2


def frequency(t, x):
    y = x - x.mean()
    i = np.where((y[:-1] < 0) & (y[1:] >= 0))[0]
    cross = t[i] - y[i] * (t[i + 1] - t[i]) / (y[i + 1] - y[i])
    return 2 * pi * (len(cross) - 1) / (cross[-1] - cross[0])


orbitals, weight, n0_sharp = initial_state(a_sharp)


def chain_density(v, t):
    e, vec = chain(v, W)
    row = (vec[sites] * np.exp(-1j * e * t)) @ (vec.T @ orbitals)
    return 2 * weight @ np.abs(row)**2


chain_minus, chain_plus = chain_density(v_minus, 80), chain_density(v_plus, 80)
assert abs(chain_minus - n_minus) < 3e-3 and abs(chain_plus - n_plus) < 3e-3

# Small kick on the biased steady state, with a straight-line law of slope k.
start = basis.T @ orbitals
settled = start * np.exp(-1j * levels * 50)[:, None]
psi = basis @ settled
neighbours = psi[sites - 1] + psi[sites + 1]
link_energy = -4 * link * np.sum(weight * (psi[sites].conj() * neighbours).real)
assert abs(sum_rule / -link_energy - 1) < 0.02
row = dot @ settled
n_settled = 2 * weight @ np.abs(row)**2
kicked = settled + np.outer(dot, (np.exp(-0.05j) - 1) * row)
k_high, k_low = 2 * k_c, 0.25 * k_c
t, n_high, _ = propagate(kicked, weight,
                         lambda n: W / 2 + k_high * (n - n_settled), 0.02, 55)
ring_early, ring_late = swing(t, n_high, 15, 32), swing(t, n_high, 38, 55)
ring_freq = frequency(t[t > 15], n_high[t > 15])
mode = brentq(lambda w: 1 - k_high * chi(w).real, edge, 50)
assert abs(ring_late / ring_early - 1) < 0.05
assert abs(ring_freq / mode - 1) < 0.01
t, n_low, _ = propagate(kicked, weight,
                        lambda n: W / 2 + k_low * (n - n_settled), 0.02, 55)
damped_early, damped_late = swing(t, n_low, 0, 10), swing(t, n_low, 38, 55)
assert damped_late < 0.05 * damped_early

# Full nonlinear runs from the unbiased state.
t, n_t, v_t = propagate(start, weight, lambda n: v_dot(n, a_sharp), 0.01, 100)
sharp_mid, sharp_late = swing(t, n_t, 50, 75), swing(t, n_t, 75, 100)
late = t >= 75
late_freq = frequency(t[late], n_t[late])
window = np.hanning(late.sum()) * np.exp(1j * late_freq * t[late])
n_wave = np.sum(window * (n_t[late] - n_t[late].mean()))
v_wave = np.sum(window * (v_t[late] - v_t[late].mean()))
response = n_wave / v_wave
assert abs(response / chi(late_freq) - 1) < 0.1
v_mean, v_low_late, v_high_late = v_t[late].mean(), v_t[late].min(), v_t[late].max()
n_mean = n_t[late].mean()

tc, n_c, _ = propagate(start, weight, lambda n: v_dot(n, a_sharp), 0.02, 100)
coarse_late = swing(tc, n_c, 75, 100)
assert abs(coarse_late / sharp_late - 1) < 0.2

orb_w, weight_w, n0_wide = initial_state(a_wide)
tw, n_w, _ = propagate(basis.T @ orb_w, weight_w,
                       lambda n: v_dot(n, a_wide), 0.02, 100)
wide_late, wide_mean = swing(tw, n_w, 75, 100), n_w[tw >= 75].mean()
assert abs(wide_mean - n_fix_wide) < 3e-3
assert sharp_late > 10 * wide_late
assert sharp_late > 0.6 * sharp_mid

period = 2 * pi / late_freq
period_fs = period * constants.hbar / constants.e * 1e15

print(f"link, U, e0, W, kT (V): {link}, {U}, {e0}, {W}, {kT}")
print(f"sites per lead: {sites}")
print(f"Hubbard energy per site, integral (V): {-link * lieb_wu:.5f}")
print(f"Hubbard energy per site, rings extrapolated (V): {ring:.5f}")
print(f"beta of the functional: {beta:.4f}")
print(f"level just below / above n=1 (V): {v_minus:.4f} / {v_plus:.4f}")
print(f"jump of the level (V): {jump:.4f}")
print(f"steady density at lower level, formula / chain: {n_minus:.4f} / {chain_minus:.4f}")
print(f"steady density at upper level, formula / chain: {n_plus:.4f} / {chain_plus:.4f}")
print(f"level that gives n=1 (V): {v_star:.5f}")
print(f"smallest mismatch N-n below, n-N above: {gap_below:.4f}, {gap_above:.4f}")
print(f"top of the absorption continuum (V/hbar): {edge:.3f}")
print(f"link energy, sum rule / chain (V): {-sum_rule:.4f} / {link_energy:.4f}")
print(f"chi at the continuum top (1/V): {chi(edge).real:.5f}")
print(f"critical slope k_c (V): {k_c:.2f}")
print(f"critical step width a_c: {a_c:.5f}")
print(f"kick test, slope 2 k_c (V): {k_high:.2f}")
print(f"  frequency, formula / chain (V/hbar): {mode:.4f} / {ring_freq:.4f}")
print(f"  density swing, t=15-32 / 38-55: {ring_early:.6f} / {ring_late:.6f}")
print(f"kick test, slope k_c/4 (V): {k_low:.2f}")
print(f"  density swing, t=0-10 / 38-55: {damped_early:.6f} / {damped_late:.2e}")
print(f"sharp step: width {a_sharp}, slope at fixed point (V): {k_sharp:.1f}")
print(f"  initial density / fixed point: {n0_sharp:.4f} / {n_fix_sharp:.5f}")
print(f"  density swing, t=50-75 / 75-100: {sharp_mid:.5f} / {sharp_late:.5f}")
print(f"  late swing with time step 0.02 instead of 0.01: {coarse_late:.5f}")
print(f"  late mean density: {n_mean:.5f}")
print(f"  late level, min / mean / max (V): {v_low_late:.3f} / {v_mean:.3f} / {v_high_late:.3f}")
print(f"  late frequency (V/hbar): {late_freq:.4f}")
print(f"  late n/v ratio, run (1/V): {response.real:.5f} {response.imag:+.5f}i")
print(f"  chi at that frequency (1/V): {chi(late_freq).real:.5f} {chi(late_freq).imag:+.5f}i")
print(f"  late period (hbar/V): {period:.4f}")
print(f"  late period if V = 1 eV (fs): {period_fs:.4f}")
print(f"wide step: width {a_wide}, slope at fixed point (V): {k_wide:.2f}")
print(f"  initial density: {n0_wide:.4f}")
print(f"  late mean density / fixed point: {wide_mean:.5f} / {n_fix_wide:.5f}")
print(f"  late density swing: {wide_late:.2e}")
print("all good")
```

Output:

```
link, U, e0, W, kT (V): 0.3, 2.0, -0.4, 0.8, 0.03
sites per lead: 120
Hubbard energy per site, integral (V): -0.11529
Hubbard energy per site, rings extrapolated (V): -0.11447
beta of the functional: 1.2013
level just below / above n=1 (V): 0.1187 / 1.0813
jump of the level (V): 0.9625
steady density at lower level, formula / chain: 1.2745 / 1.2745
steady density at upper level, formula / chain: 0.1788 / 0.1788
level that gives n=1 (V): 0.40000
smallest mismatch N-n below, n-N above: 0.2745, 0.8212
top of the absorption continuum (V/hbar): 4.800
link energy, sum rule / chain (V): -0.3288 / -0.3288
chi at the continuum top (1/V): 0.01547
critical slope k_c (V): 64.64
critical step width a_c: 0.00308
kick test, slope 2 k_c (V): 129.28
  frequency, formula / chain (V/hbar): 6.6479 / 6.6493
  density swing, t=15-32 / 38-55: 0.002468 / 0.002467
kick test, slope k_c/4 (V): 16.16
  density swing, t=0-10 / 38-55: 0.005661 / 6.50e-05
sharp step: width 0.001, slope at fixed point (V): 199.4
  initial density / fixed point: 0.7669 / 0.99912
  density swing, t=50-75 / 75-100: 0.01040 / 0.00947
  late swing with time step 0.02 instead of 0.01: 0.00947
  late mean density: 0.99513
  late level, min / mean / max (V): 0.120 / 0.409 / 1.077
  late frequency (V/hbar): 4.3816
  late n/v ratio, run (1/V): 0.01885 -0.00000i
  chi at that frequency (1/V): 0.01895 -0.00002i
  late period (hbar/V): 1.4340
  late period if V = 1 eV (fs): 0.9439
wide step: width 0.02, slope at fixed point (V): 10.26
  initial density: 0.7669
  late mean density / fixed point: 0.98449 / 0.98449
  late density swing: 8.92e-07
all good
```
